# Elliptic Growth Spirals: Affine Reduction to the Isotropic Spiral and Its Period

## The question: which speed and which length?

For an isotropic step that winds around a dislocation, the rotation period is about 19 times the capillary length divided by the straight-step speed. On a surface of lower symmetry, both quantities depend on direction, and it is unclear what to insert.

Suppose the speeds along \(x\) and \(y\) have the ratio 2, and the equilibrium shape is an ellipse of the same aspect ratio. Taking the local capillary length and the speed for a step facing \(x\) gives one quarter of the correct period. Taking both for a step facing \(y\) gives four times the correct period. The two estimates differ by a factor of 16, and nothing so far says how to combine them. The calculation below removes the ambiguity.

## The isotropic spiral

Let a step start at the origin, a fixed point where a dislocation meets the surface. Its unit tangent \(\mathbf t\) points away from the origin. Its normal \(\mathbf n\) is \(\mathbf t\) turned by \(+90^\circ\), and the step advances along \(\mathbf n\). Curvature is positive where the advancing step is convex, so \(d\mathbf t/ds=-\kappa\mathbf n\). The isotropic law is

\[
v_n=v_0(1-\rho_0\kappa).
\]

Here \(v_0\) is the speed of a straight step and \(\rho_0\) is the capillary length, the radius at which a circular island neither grows nor shrinks. Lengths are now measured in \(\rho_0\) and times in \(\rho_0/v_0\).

A rigidly rotating arm has polar angle \(\theta=\omega t-\varphi(r)\). Define \(\psi=r\varphi'(r)\). Differentiating the position with respect to \(r\) gives \(\mathbf e_r-\psi\mathbf e_\theta\), hence

\[
\mathbf t=\frac{\mathbf e_r-\psi\mathbf e_\theta}{\sqrt{1+\psi^2}},\qquad
\mathbf n=\frac{\psi\mathbf e_r+\mathbf e_\theta}{\sqrt{1+\psi^2}} .
\]

The rotation velocity \(\omega r\mathbf e_\theta\) has normal component \(v_n=\omega r/\sqrt{1+\psi^2}\). The tangent makes the angle \(\chi=\theta-\arctan\psi\) with the \(x\) axis. With \(\kappa=-d\chi/ds\), \(ds=\sqrt{1+\psi^2}\,dr\) and \(d\theta/dr=-\psi/r\),

\[
\kappa=\frac{1}{\sqrt{1+\psi^2}}\left(\frac{\psi}{r}+\frac{\psi'}{1+\psi^2}\right).
\]

Inserting both into \(v_n=1-\kappa\) and multiplying by \(\sqrt{1+\psi^2}\) gives

\[
\psi'=(1+\psi^2)\left[\sqrt{1+\psi^2}-\omega r-\frac{\psi}{r}\right].
\]

At the core, \(\psi=cr\) requires \(c=1-c\), so \(\psi\simeq r/2\) and \(\kappa=1\). The pinned end therefore has the curvature at which the normal speed vanishes.

Far out, the bracket must nearly vanish, which gives \(\psi\simeq\omega r\). A small deviation \(\delta\) from this branch obeys \(\delta'\simeq(1+\psi^2)\delta\) and grows rapidly with \(r\). A solution started at the core therefore stays on the branch only if \(\omega\) is tuned. If \(\omega\) is too small the solution runs upward, and if it is too large it falls back. Bisection between 0.2 and 0.5 gives

\[
\hat\omega=0.330958,\qquad T=\frac{2\pi}{\hat\omega}\frac{\rho_0}{v_0}=18.985\,\frac{\rho_0}{v_0}.
\]

**Limit: the outer arm.** Far out \(\varphi'\to\hat\omega\), so successive turns are separated by \(\Lambda=2\pi\rho_0/\hat\omega=v_0T\). A nearly straight step moves one spacing per period, as it must.

The approach to this value follows from \(\psi=\hat\omega r+c+d/r\). The terms of order one in the bracket give \(c=\hat\omega\). At order \(1/r\), the expansion \(\sqrt{1+\psi^2}\simeq\psi+1/(2\psi)\) gives \(d=\hat\omega-1/(2\hat\omega)=-1.18\). At \(r=11\), \(\psi/(\hat\omega r)\simeq1+0.091-0.029=1.06\), so the local spacing should be about 0.94 of its far value. The mapped anisotropic spiral computed below gives 0.941 between radii 10 and 12.

## Direction-dependent steps

Let \(\alpha\) be the angle of the normal, and let \(\gamma(\alpha)\) be the step free energy per length. To find the capillary force, describe a short piece of step as \(y(x)\), with the crystal growing toward \(+y\). Its free energy is \(\int f(y')\,dx\), with \(f=\gamma\sqrt{1+y'^2}\). For a displacement \(\delta y\) that vanishes at the ends, integration by parts gives

\[
\delta F=-\int f''(y')\,y''\,\delta y\,dx .
\]

Choose axes with \(y'=0\) at the point considered. For a small tilt \(\epsilon\), \(y'=\tan\epsilon\) and \(f=\gamma/\cos\epsilon\), so \(f''(0)=\gamma+\gamma''\). This is the stiffness \(\tilde\gamma\). With \(\kappa=-y''\), the cost per advanced area is \(\tilde\gamma\kappa\).

Let each growth unit occupy the area \(A\) in the layer and release the free energy \(\Delta\mu\) when it joins a straight step. The net gain per unit is \(\Delta\mu-A\tilde\gamma\kappa\). For attachment linear in this gain, with mobility \(m\),

\[
v_n=m(\alpha)\left[\Delta\mu-A\tilde\gamma(\alpha)\kappa\right].
\]

The model takes \(\Delta\mu\) as uniform. Steps do not compete for material or interact elastically.

### The ellipse as a growth shape and as an equilibrium shape

Let \(L=\mathrm{diag}(a,b)\). Points of an ellipse with semi-axes \(a,b\) are \(L\mathbf X\) with \(|\mathbf X|=1\). The distance from its centre to the tangent line with normal \(\mathbf n\) is the largest value of \(\mathbf n\cdot L\mathbf X=(L\mathbf n)\cdot\mathbf X\), which is

\[
h(\alpha)=|L\mathbf n|=\sqrt{a^2\cos^2\alpha+b^2\sin^2\alpha}.
\]

A large island bounded by nearly straight steps grows toward the shape whose tangent distances are proportional to the speeds. The Wulff construction gives the equilibrium shape in the same way from \(\gamma\). The assumption that both are the same ellipse, up to size, is therefore

\[
v(\alpha)=m\Delta\mu=v_0h(\alpha),\qquad \gamma(\alpha)=\gamma_0h(\alpha).
\]

The axes must coincide and the aspect ratios must be equal. The size of \(h\) is a convention: multiplying \(h\) by a number and dividing \(v_0\) and \(\gamma_0\) by it changes nothing physical. I set \(ab=1\). Then \(v_x=v_0a\) and \(v_y=v_0b\), so \(v_0=\sqrt{v_xv_y}\), and likewise \(\gamma_0=\sqrt{\gamma_x\gamma_y}\).

The stiffness contains \(h+h''\). With \(D=b^2-a^2\), \(s=\sin\alpha\) and \(c=\cos\alpha\), we have \(h^2=a^2+Ds^2\). Two differentiations give

\[
hh'=Dsc,\qquad h'^2+hh''=D(c^2-s^2).
\]

Therefore

\[
\begin{aligned}
h^3(h+h'')&=h^2\left[h^2+D(c^2-s^2)\right]-h^2h'^2\\
&=(a^2+Ds^2)(a^2+Dc^2)-D^2s^2c^2\\
&=a^4+a^2D=a^2b^2 .
\end{aligned}
\]

So \(h+h''=a^2b^2/h^3\). With \(\rho_0=A\gamma_0/\Delta\mu\), the local law becomes

\[
v_n=v_0h\left[1-\rho_0(h+h'')\kappa\right].
\]

This explains the opening discrepancy. For \(ab=1\), the local capillary length is \(\rho_0/h^3\), and dividing by the speed \(v_0h\) gives \(\rho_0/(v_0h^4)\). With \(a^2=2\), this is \(1/4\) of \(\rho_0/v_0\) for a step facing \(x\) and 4 times it for a step facing \(y\). The geometric mean of the two is \(\rho_0/v_0\), which the map below shows to be the correct combination.

## The affine map

Set \(\mathbf x=L\mathbf X\), with time unchanged. Capital letters denote quantities in the mapped plane.

**Normals.** The physical tangent is parallel to \(L\mathbf T\). From \(0=\mathbf n\cdot L\mathbf T=(L\mathbf n)\cdot\mathbf T\) it follows that \(\mathbf N=L\mathbf n/|L\mathbf n|=L\mathbf n/h\). The sign is right because \(L\mathbf n\cdot L^{-1}\mathbf n=1>0\), so both normals point to the same side of the step.

**Speeds.** For any point moving with the step,

\[
v_n=\mathbf n\cdot L\dot{\mathbf X}=(L\mathbf n)\cdot\dot{\mathbf X}=h\,V_N .
\]

**Curvatures.** For a parameter \(u\) increasing away from the core, the sign convention gives

\[
\kappa=-\frac{\mathbf x_u\times\mathbf x_{uu}}{|\mathbf x_u|^3}.
\]

The cross product acquires the factor \(\det L=ab\), and \(|\mathbf x_u|=|\mathbf X_u|\,|L\mathbf T|\). Thus \(\kappa=abK/|L\mathbf T|^3\). Since \(\mathbf t=L\mathbf T/|L\mathbf T|\), we have \(1/|L\mathbf T|=|L^{-1}\mathbf t|\). With \(\mathbf t=(n_y,-n_x)\),

\[
|L^{-1}\mathbf t|=\sqrt{\frac{n_y^2}{a^2}+\frac{n_x^2}{b^2}}=\frac{h}{ab}.
\]

Consequently \(\kappa=Kh^3/(ab)^2\), or

\[
K=\frac{a^2b^2}{h^3}\kappa=(h+h'')\kappa .
\]

The kinetic ellipse has removed the factor \(h\) from the speed, and the same ellipse turns the stiffness term into the mapped curvature. Dividing the local law by \(h\) leaves

\[
V_N=v_0(1-\rho_0K).
\]

The origin maps to itself, so the pinned end stays pinned. Every solution of the anisotropic problem on an unbounded surface is the affine image of an isotropic solution at the same time. The period of the steadily turning spiral is therefore

\[
T=\frac{2\pi}{\hat\omega}\frac{\rho_0}{v_0}
 =\frac{2\pi}{\hat\omega}\frac{A\,\gamma(\alpha)}{\Delta\mu\,v(\alpha)} .
\]

The last form holds for any direction, because \(\gamma/v=\gamma_0/v_0\). Under the equal-ellipse condition, one may thus use data from a single direction, provided the step free energy is used and not the stiffness.

**Limit: a closed island.** A mapped circle of radius \(R\) obeys \(\dot R=v_0(1-\rho_0/R)\). It rests at \(R=\rho_0\), which is physically an ellipse with semi-axes \(a\rho_0\) and \(b\rho_0\). This is the critical island with the equilibrium shape. A large island grows at \(\dot R\to v_0\), with the kinetic shape. One family of ellipses joins the two limits.

**Check in the physical plane.** A step was also moved numerically by its anisotropic law without using the map. For aspect ratio 2, \(a=1.414\) and \(b=0.707\), its period was \(19.029\,\rho_0/v_0\), which is 0.2 % above the eigenvalue result. The same method gave 19.056 for a circle, 0.4 % above. Both passed a test with a 1 % limit, set by the finite mesh and time step. After mapping, the anisotropic arm agreed with the circular one to 0.005 rad for radii from 1 to 12, with the angles aligned at radius 5.

## What the map does not preserve

The mapped spiral turns rigidly, but the physical one does not. Let the step at the core point in direction \(\Theta\) in the mapped plane and \(\theta\) in the physical plane. Then \(\tan\theta=(b/a)\tan\Theta\). Differentiating, and using \(\cos^2\theta=a^2\cos^2\Theta/(a^2\cos^2\Theta+b^2\sin^2\Theta)\),

\[
\dot\theta=\frac{ab}{a^2\cos^2\Theta+b^2\sin^2\Theta}\,\frac{2\pi}{T}.
\]

The rate lies between \(b/a\) and \(a/b\) times its mean. For aspect ratio 2, the step lingers near the long axis at half the mean rate and passes the short axis at twice the mean rate. The numerical front gave 0.499 and 2.001. A short observation of the core can therefore misjudge the period by a factor of two, while a full turn gives it correctly.

The spacing is not preserved either. Far from the core, a train of steps with normal \(\mathbf n\) advances by one spacing per period:

\[
\lambda(\alpha)=v(\alpha)T=h(\alpha)\Lambda .
\]

The growth rate normal to the surface is the step height divided by \(T\), for a spiral that emits one step per turn. At fixed \(v_0\) and \(\rho_0\), it does not depend on the aspect ratio.

## When the two ellipses differ

Let the equilibrium ellipse have semi-axes \(a',b'\) with \(a'b'=1\), along the same axes as the kinetic one. Write \(M=\mathrm{diag}(a',b')\) and \(k=|M\mathbf n|\), so that \(k+k''=1/k^3\). The kinetic map still removes \(h\), but the capillary term is now \(\rho_0\kappa/k^3=\rho_0K(h/k)^3\). Since \(\mathbf n=hL^{-1}\mathbf N\), we have \(k=h|ML^{-1}\mathbf N|\) and

\[
V_N=v_0\left[1-\frac{\rho_0K}{|ML^{-1}\mathbf N|^3}\right].
\]

An elliptic stiffness remains, with relative aspect ratio \(q=(a'/a)/(b'/b)\). Turning the mapped plane by \(90^\circ\) exchanges \(q\) and \(1/q\) and cannot change the period. At fixed \(v_0\) and \(\rho_0\), therefore, \(T(q)=T(1/q)\). If \(T\) is smooth at \(q=1\), its expansion in \(\ln q\) has no linear term, and a slight mismatch changes the period at second order.

A strong mismatch shows what this does and does not protect. Cross the two ellipses, so that \(a'=b\) and \(b'=a\) with \(a^2=2\). Then \(ML^{-1}=\mathrm{diag}(1/2,2)\), and the mapped capillary length varies from \(\rho_0/8\) to \(8\rho_0\). The tracked period, taken from the third turn, is nevertheless \(18.57\,\rho_0/v_0\), which is 2.2 % below the eigenvalue result and 2.6 % below the 19.056 that the same method gives for a circle. A coarser mesh and time step gave 18.63, so the shift is several times larger than this change of resolution.

The motion itself is very different. In the mapped plane, the fastest core rotation is about 18 times the slowest for crossed ellipses, against 1.06 for matched ones. Both ratios are read from the first mesh chord at one resolution. In this case the period would be a poor indicator of whether the ellipses agree. The tracked core rotation is a better indicator once it is mapped with the kinetic ellipse. Without the map, even matched ellipses give uneven rotation. The kinetic ellipse can be read from the step spacings, but only very far out. A step at mapped radius \(R\) has a curvature near \(1/R\), so a capillary length of up to \(8\rho_0\) slows it by a fraction of up to about \(8\rho_0/R\). The small period shift is a result for this one mismatch and not a general bound.

## Example: the (100) face of KDP

KDP, potassium dihydrogen phosphate, is grown from water for laser optics. The following inputs are rough values for growth on its (100) face near 310 K. Further digits, including those of the lattice constants, are kept only so that the arithmetic can be followed; the results are good to one or two figures at best. The aspect ratio 2 and the equality of the ellipses are assumptions, not measured facts.

The lattice constants 0.745 and 0.697 nm, with four formula units per cell, give a volume of 0.0967 nm³ per unit. A dislocation with Burgers vector \(\tfrac12\langle111\rangle\) supplies one step of height \(0.745/2=0.3725\) nm. Hence \(A=0.0967/0.3725=0.260\) nm². An edge energy of 20 mJ/m² of step riser corresponds to \(\gamma_0=0.0465\) eV/nm. For \(\Delta\mu=0.020\,k_BT=5.34\times10^{-4}\) eV,

\[
\rho_0=\frac{0.260\times0.0465}{5.34\times10^{-4}}\ \mathrm{nm}\approx22.6\ \mathrm{nm}.
\]

With \(v_0=1000\) nm/s, the speeds along \(x\) and \(y\) are 1414 and 707 nm/s. The period is

\[
T=18.985\times\frac{22.6}{1000}\ \mathrm s=0.429\ \mathrm s .
\]

The spacings are \(1414\times0.429\approx607\) nm along \(x\) and 303 nm along \(y\). The growth rate is \(0.3725/0.429\approx0.87\) nm/s, or 3.1 µm/h. The two unjustified estimates from the opening would have given periods of 0.11 and 1.7 s.

### How far the model can be trusted here

The largest correction among those sized is dislocation strain. For a screw dislocation in an isotropic medium, the elastic energy density is \(Gb_B^2/(8\pi^2r^2)\). It lowers the gain per unit by this density times the unit volume. With \(G\approx10\) GPa and \(b_B=0.632\) nm, the loss equals \(\Delta\mu\) at \(r_s=7.6\) nm. At \(r=\rho_0\), it is still \((7.6/22.6)^2\approx11\,\%\) of \(\Delta\mu\).

This field depends on physical distance, so its circles become ellipses under the map and the reduction is no longer exact. A further numerical spiral had its straight-step speed multiplied by \(r^2/(r^2+r_s^2)\), which softens the field near the core. Its period was 11 % longer than without strain, which would bring the growth rate to about 0.8 nm/s. The softening is a choice, and the real dislocation is not purely screw, so this is an order of magnitude.

Depletion of the solution comes next. Across a stagnant layer of thickness \(\delta=30\) µm, the flux that feeds growth rate \(R_g\) requires a relative concentration drop \(R_g\,\delta\,\nu/D_s\). Here \(\nu=8\) is the ratio of number densities in crystal and solution, and \(D_s=7\times10^{-6}\) cm²/s. The drop is \(3.0\times10^{-4}\). For an ideal solution of two ions, it lowers \(\Delta\mu/k_BT\) by twice that, or 3 % of 0.020. This loss is uniform on the scale of the spiral, so the map survives. With fixed mobility, \(v_0\propto\Delta\mu\) and \(\rho_0\propto1/\Delta\mu\), so \(T\propto\Delta\mu^{-2}\) and the period grows by about 6 %. A single step also acts as a line sink at the edge of a half-space of solution. Between a distance equal to the step height \(h_s=0.3725\) nm and the mean spacing \(v_0T=429\) nm, the relative concentration changes by \(\nu h_sv_x\ln(v_0T/h_s)/(\pi D_s)\approx1.4\times10^{-5}\). Twice this, divided by 0.020, is a loss of about 0.1 % of \(\Delta\mu\).

The linear attachment law is adequate here. Replacing it by the exponential Gibbs–Thomson law, \(V_N=v_0(e^{\sigma}-e^{\sigma\rho_0K})/(e^{\sigma}-1)\) with \(\sigma=\Delta\mu/k_BT\), changes the speed by at most 0.25 % of \(v_0\) for \(0\le\rho_0K\le1\). That law also depends on curvature through \((h+h'')\kappa\), so it maps to an isotropic law as well, with a slightly different eigenvalue.

Thermal wandering is less clearly negligible. The length \(k_BT/\tilde\gamma\) reaches 1.6 nm where the stiffness is smallest, while the core radius of curvature there is \(\rho_0/a^3\approx8\) nm. Its effect on the period has not been calculated.

In real solutions, the assumption most at risk is the clean step. Traces of trivalent metal ions can pin steps on this face and stop growth at low supersaturation. The law \(v\propto\Delta\mu\) then fails, and the growth rate can fall from the calculated 3 µm/h to zero. The example applies to a solution pure enough for steps to move freely at \(\Delta\mu=0.02\,k_BT\). It describes slow growth, less than 0.1 mm per day.

A hollow dislocation core would break the reduction in another way. A circular hole maps to an elliptic one, and the end of the step then slides along a boundary that is not isotropic. The point-core result requires a hole much smaller than the smallest core radius of curvature, here about 8 nm. The example does not clearly meet this condition. A hole widens until the strain energy it releases no longer pays for its wall, which gives the radius \(Gb_B^2/(8\pi^2\gamma_s)\) when the small effect of \(\Delta\mu\) is left out. If the wall energy \(\gamma_s\) is also 20 mJ/m², this is about 2.5 nm. The point core is then only an approximation. The remaining values are listed in the numerical output.

## Table of computed values

```
TESTS
Wulff shape, largest relative error: 2.5e-08
curvature map, largest scaled error: 1.5e-06
normal-speed map, largest error: 1.3e-15
stiffness formula, largest relative error: 1.8e-06
isotropic eigenvalue omega: 0.330958 v0/rho0
period from eigenvalue: 18.9848 rho0/v0
aspect ratio of ellipses: 2.0
semi-axes a, b: 1.4142, 0.7071
tracked period, circle: 19.056 rho0/v0
tracked period, matched ellipses: 19.029 rho0/v0
tracked period, crossed ellipses: 18.566 rho0/v0
the same, coarser mesh and time step: 18.632 rho0/v0
crossed over eigenvalue period: 0.978
mapped front against circle, largest angle: 0.0054 rad
mapped spacing at R = 10 to 12 over far value: 0.941
slowest core rotation over mean: 0.499
fastest core rotation over mean: 2.001
mapped core rotation, fastest/slowest, matched: 1.058
mapped core rotation, fastest/slowest, crossed: 18.325
EXAMPLE, KDP (100), rough inputs
temperature: 310 K
lattice constants a, c: 0.745, 0.697 nm
volume per formula unit: 0.0967 nm^3
step height: 0.3725 nm
edge energy per riser area: 20 mJ/m^2
mean step free energy gamma0: 0.0465 eV/nm
thermal energy kT: 0.02671 eV
driving force over kT: 0.020
driving force: 5.343e-04 eV
mean step speed v0: 1000 nm/s
step speeds along x, y: 1414, 707 nm/s
capillary length rho0: 22.60 nm
rotation period: 0.4290 s
far step spacing along x, y: 607, 303 nm
growth rate: 0.868 nm/s = 3.13 um/h
NEGLECTED EFFECTS
shear modulus: 10 GPa
Burgers vector length: 0.632 nm
radius where strain cancels driving force: 7.56 nm
strain loss of driving force at rho0: 11.2 %
period increase, softened strain: 11.4 %
solute diffusivity: 7.0e-06 cm^2/s
boundary layer: 30 um
number density, solid over solution: 8
driving force lost across layer: 2.98 %
driving force lost near one step: 0.135 %
nonlinear Gibbs-Thomson, speed change over v0: 0.25 %
thermal length kT/smallest stiffness: 1.62 nm
```
